# Why a Large Spin-Orbit Splitting Weakens One Auger Channel: verification in Python

```python
"""Auger recombination that excites a heavy hole into the split-off band.
Result under test: for D = Delta - Eg > 0 the process is allowed, but the
three initial carriers need total kinetic energy >= D. For D < 0 the
threshold is |D| ms/(2 mh + mc - ms). J(D) is the thermal average of
delta(T - ks^2/(2 ms) - D), with T the initial kinetic energy.
Energies: eV; wave vectors: 1/angstrom; masses: free-electron masses.
Array u holds (-kc, k1, k2), so its sum is the split-off wave vector ks.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gamma

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e20   # hbar^2/(2 m0), eV angstrom^2
KB = sc.k / sc.e
rng = np.random.default_rng(12)

# Rough model parameters, near those of bismuth-rich GaAsBi strained on GaAs;
# the strain splitting of heavy and light holes is left out
gap, split, split_control = 0.70, 0.90, 0.35
mc, mh, ms = 0.06, 0.50, 0.15
temperature, hot_temperature = 300.0, 360.0
density = 2e18          # electrons and heavy holes, cm^-3
spread = 0.03           # standard deviation of D in the alloy, eV
kT = KB * temperature
masses = np.array([mc, mh, mh])
M = masses.sum()
a = M / ms - 1
D_example, D_control = split - gap, split_control - gap


def phase_space(D, kt=kT):
    """Closed form of J(D), in 1/eV."""
    d = D / kt
    if d >= 0:
        poly = (d**2 * (1 + a)**-1.5 + 3 * d * a * (1 + a)**-2.5
                + 3.75 * a**2 * (1 + a)**-3.5)
        return np.exp(-d) * poly / 2 / kt
    b = -d / a
    tricomi = float(mp.hyperu(3, 4.5, b * (1 + a)))
    return np.exp(-b) * a**2 * b**3.5 * tricomi / gamma(1.5) / kt


def threshold(total_mass, final_mass, offset, alpha=0.0):
    """Least T when final energy E = offset+T and k^2/(2m) = E(1+alpha E)."""
    if offset <= 0:
        return -offset
    if alpha == 0:
        return offset * final_mass / (total_mass - final_mass)
    r = final_mass / total_mass
    return brentq(lambda t: t - r * ((offset + t)
                  + alpha * (offset + t)**2), 0, 1)


def minimized_threshold(mass_list, final_mass, offset, alpha=0.0):
    """Constrained minimization over all nine wave-vector components."""
    root = np.sqrt(np.array(mass_list))

    def constraint(x):
        energy = offset + x @ x
        total = root @ x.reshape(3, 3)
        return total @ total / final_mass - energy * (1 + alpha * energy)

    found = []
    for _ in range(12):
        res = minimize(lambda x: x @ x, rng.normal(size=9) * 0.3,
                       jac=lambda x: 2 * x, method="SLSQP",
                       constraints={"type": "eq", "fun": constraint},
                       options={"ftol": 1e-13, "maxiter": 500})
        if abs(constraint(res.x)) < 1e-7:
            found.append(res.fun)
    assert found
    return min(found)


# E(1+alpha E) is a two-band form. For the split-off band it omits light-hole
# repulsion, which lowers the control threshold to about 0.04 eV instead.
alpha_so = 1 / (gap + split_control)
alpha_c = 1 / gap
mass_cch = [mc, mc, mh]
cases = [(masses, ms, -D_example, 0.0), (masses, ms, -D_control, 0.0),
         (masses, ms, -D_control, alpha_so), (mass_cch, mc, gap, 0.0),
         (mass_cch, mc, gap, alpha_c)]
thresholds = []
for mass_list, final_mass, offset, alpha in cases:
    value = threshold(sum(mass_list), final_mass, offset, alpha)
    assert abs(value - minimized_threshold(mass_list, final_mass,
                                           offset, alpha)) < 2e-5
    thresholds.append(value)

# An explicit allowed event: electron at rest, two opposite heavy holes
k_event = np.sqrt(D_example / 2 * mh / HB)
k1_event, k2_event, kc_event = k_event, -k_event, 0.0
ks_event = k1_event + k2_event - kc_event
energy_before = (gap + HB * kc_event**2 / mc
                 - split - HB * ks_event**2 / ms)
energy_after = -HB * (k1_event**2 + k2_event**2) / mh
assert ks_event == 0 and abs(energy_before - energy_after) < 1e-12


# Fermi-Dirac occupations
def fermi_integral(eta):
    top = max(eta, 0) + 45
    f = lambda x: 2 * x**2 / (1 + np.exp(x**2 - eta))
    return quad(f, 0, np.sqrt(top), limit=200)[0] / gamma(1.5)


def reduced_level(mass):
    states = 2 * (mass * kT / (4 * np.pi * HB))**1.5 * 1e24
    return brentq(lambda e: fermi_integral(e) - density / states, -15, 30)


eta_c, eta_h = reduced_level(mc), reduced_level(mh)
eta = np.array([eta_c, eta_h, eta_h])


def degeneracy_weight(u):
    """Fermi-Dirac over Boltzmann occupation, product of three carriers."""
    e = HB * (u**2).sum(axis=2) / masses / kT
    return np.prod(1 / (1 + np.exp(eta - e)), axis=1)


# Kane model, basis (S, X, Y, Z) times spin
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
one = np.eye(2)
coupling = np.zeros((3, 8, 8), complex)
spin_orbit = -np.kron(np.diag([0, 1, 1, 1]), one).astype(complex)
for i in range(3):
    g = np.zeros((4, 4), complex)
    g[0, i + 1], g[i + 1, 0] = 1j, -1j
    coupling[i] = np.kron(g, one)
    L = np.zeros((4, 4), complex)
    j, k = (i + 1) % 3, (i + 2) % 3
    L[j + 1, k + 1], L[k + 1, j + 1] = -1j, 1j
    spin_orbit += np.kron(L, pauli[i])


def kane(k, delta):
    """Bands in rising order: split-off, light, heavy, conduction pairs.

    Remote bands are left out, so the hole masses here are not mh and ms.
    """
    kane_energy = 3 * (1 / mc - 1) / (2 / gap + 1 / (gap + delta))
    H = np.tensordot(k, coupling, axes=(1, 0)) * np.sqrt(kane_energy * HB)
    H = H + np.kron(np.diag([gap, 0, 0, 0]), one) + delta / 3 * spin_orbit
    return np.linalg.eigh(H)


def overlap(v, w):
    return (abs(np.swapaxes(v.conj(), 1, 2) @ w)**2).sum(axis=(1, 2))


def coulomb_weight(u, delta):
    """Spin-summed overlaps times 1/q^4, direct term, no screening."""
    kc, k1, k2, ks = -u[:, 0], u[:, 1], u[:, 2], u.sum(axis=1)
    vc = kane(kc, delta)[1][:, :, 6:8]
    v1 = kane(k1, delta)[1][:, :, 4:6]
    v2 = kane(k2, delta)[1][:, :, 4:6]
    vs = kane(ks, delta)[1][:, :, 0:2]
    q2 = ((k1 - kc)**2).sum(axis=1)
    return overlap(vc, v1) * overlap(vs, v2) / q2**2


small = np.array([[0.0, 0.0, 0.0], [0.001, 0.0, 0.0]])
e_small = kane(small, split)[0][:, 7]
mass_test = HB * 1e-6 / (e_small[1] - e_small[0] + HB * 1e-6)
assert abs(mass_test / mc - 1) < 2e-3
heavy = kane(np.array([[0.03, 0.08, -0.05]]), split)[1][:, :, 4:6]
direction = np.array([[0.8, -0.1, 0.59]])
ov = [overlap(kane(s * direction, split)[1][:, :, :2], heavy)[0]
      for s in (0.0, 0.002, 0.004)]
overlap_power = np.log2(ov[2] / ov[1])
assert ov[0] < 1e-20 and abs(overlap_power - 4) < 0.05


def conserving_events(D, number):
    """Random events obeying both laws; mean importance weight is kT J."""
    d = D / kT
    if d >= 0:
        y = rng.gamma(1.5, 1 / (1 + a), number)
        relative = d + a * y
        w = np.exp(-d) * (1 + a)**-1.5 * relative**2 / 2
    else:
        b = -d / a
        t = rng.gamma(3.0, 1 / (1 + a), number)
        y, relative = b + t, a * t
        w = np.exp(-b) * a**2 * (1 + a)**-3 * np.sqrt(y) / gamma(1.5)
    n = rng.normal(size=(number, 3))
    n /= np.linalg.norm(n, axis=1)[:, None]
    e = np.sqrt(masses / M)
    v = rng.normal(size=(number, 3, 3))
    v -= e[None, :, None] * np.einsum("i,nij->nj", e, v)[:, None, :]
    v *= np.sqrt(relative * kT / HB / (v**2).sum(axis=(1, 2)))[:, None, None]
    v += e[None, :, None] * (n * np.sqrt(y * kT / HB)[:, None])[:, None, :]
    return v * np.sqrt(masses)[None, :, None], w


def free_momentum(D):
    """Relative rate with energy conservation but no momentum rule."""
    d = D / kT
    low = max(d, 0.0)
    f = lambda s: ((low + s)**3.5 * np.exp(-low - s)
                   * np.sqrt(low + s - d) / gamma(4.5))
    return quad(f, 0, 80, limit=200)[0]


# Direct sampling of three independent thermal carriers
test_D = [D_control, -0.10, 0.05, 0.10, D_example]
half = 0.1 * kT
chunks, size = 4, 10**6
selected = {D: [] for D in test_D}
free_sum = free_square = 0.0
for _ in range(chunks):
    u = rng.normal(size=(size, 3, 3))
    u *= np.sqrt(masses * kT / (2 * HB))[None, :, None]
    T = HB * ((u**2).sum(axis=2) / masses).sum(axis=1)
    x = T - HB * (u.sum(axis=1)**2).sum(axis=1) / ms
    for D in test_D:
        selected[D].append(u[abs(x - D) < half])
    root = np.sqrt(np.clip((T - 0.05) / kT, 0, None))
    free_sum += root.sum()
    free_square += (root**2).sum()
total_samples = chunks * size
free_mean = free_sum / total_samples
free_error = np.sqrt((free_square / total_samples - free_mean**2)
                     / total_samples)
assert abs(free_mean - free_momentum(0.05)) < 5 * free_error
worst = 0.0
for D in test_D:
    events = np.concatenate(selected[D])
    count = len(events)
    sampled = count / total_samples / (2 * half)
    deviation = abs(sampled / phase_space(D) - 1)
    # five standard errors plus the curvature of J across the window
    assert deviation < 5 / np.sqrt(count) + 0.003
    worst = max(worst, deviation)
    u, w = conserving_events(D, 100000)
    assert abs(w.mean() / kT / phase_space(D) - 1) < 0.02
    f_direct = degeneracy_weight(events)
    f_shell = degeneracy_weight(u)
    shell_mean = (w * f_shell).sum() / w.sum()
    shell_err = np.std(w * (f_shell - shell_mean)) / w.mean() / np.sqrt(len(w))
    error = np.hypot(f_direct.std() / np.sqrt(count), shell_err)
    assert abs(f_direct.mean() - shell_mean) < 5 * error + 0.005 * shell_mean

events = np.concatenate(selected[-0.10])[:6000]
direct_c = coulomb_weight(events, gap - 0.10)
u, w = conserving_events(-0.10, 6000)
shell_c = coulomb_weight(u, gap - 0.10)
shell_mean = (w * shell_c).sum() / w.sum()
error = np.hypot(direct_c.std() / np.sqrt(len(direct_c)),
                 np.std(w * (shell_c - shell_mean)) / w.mean() / np.sqrt(len(w)))
assert abs(direct_c.mean() - shell_mean) < 5 * error

# Scan of the splitting at fixed gap and masses
scan = [0.35, 0.50, 0.60, 0.70, 0.75, 0.80, 0.90, 1.00]
rows, largest_error = [], 0.0
for delta in scan:
    D = round(delta - gap, 10)
    u, w = conserving_events(D, 6000)
    f, c = degeneracy_weight(u), coulomb_weight(u, delta)
    values = [phase_space(D), (w * f).mean(), (w * c).mean(),
              (w * f * c).mean()]
    for z in (w * f, w * c, w * f * c):
        largest_error = max(largest_error,
                            z.std() / z.mean() / np.sqrt(len(z)))
    rows.append(values)
rows = np.array(rows)
relative_rows = rows / rows[0]
above = [phase_space(D) for D in np.linspace(0, 0.4, 81)]
assert np.all(np.diff(above) < 0)
assert phase_space(0) > phase_space(D_control) > phase_space(D_example)
assert abs(phase_space(-1e-7) / phase_space(0) - 1) < 1e-4
peak = minimize_scalar(lambda D: -phase_space(D), bounds=(-0.3, 0.1),
                       method="bounded")


def spread_average(D):
    f = lambda z: phase_space(D + spread * z) * np.exp(-z*z/2)
    return quad(f, -6, 6, limit=100, epsabs=1e-8,
                epsrel=1e-5)[0] / np.sqrt(2 * np.pi)


hot = KB * hot_temperature
ratio = phase_space(D_example) / phase_space(D_control)
hot_ratio = phase_space(D_example, hot) / phase_space(D_control, hot)
spread_ratio = spread_average(D_example) / spread_average(D_control)
free_ratio = free_momentum(D_example) / free_momentum(D_control)

print(f"Gap: {gap:.2f} eV; splitting: {split:.2f} eV")
print(f"Control splitting, same gap: {split_control:.2f} eV")
print(f"Masses mc, mh, ms: {mc:.2f}, {mh:.2f}, {ms:.2f} m0")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"D = splitting - gap: {D_example:.2f} eV; D/kT: {D_example/kT:.2f}")
print(f"Total initial mass M: {M:.2f} m0; a = M/ms-1: {a:.3f}")
print(f"Allowed event, energy of each hole: {D_example/2:.3f} eV")
print(f"Allowed event, hole wave vector: {k_event:.4f} 1/angstrom")
print(f"Threshold, example: {thresholds[0]:.4f} eV")
print(f"Threshold, control: {thresholds[1]:.4f} eV")
print(f"Boltzmann factor exp(-D/kT): {np.exp(-D_example/kT):.3e}")
print(f"J, example: {phase_space(D_example):.4f} 1/eV")
print(f"J, splitting = gap: {phase_space(0):.4f} 1/eV")
print(f"J, control: {phase_space(D_control):.4f} 1/eV")
print(f"J example / J at splitting = gap: "
      f"{phase_space(D_example)/phase_space(0):.4f}")
print(f"J example / J control: {ratio:.4f}; inverse: {1/ratio:.1f}")
print(f"Splitting at largest J: {gap+peak.x:.3f} eV")
print(f"Largest J: {-peak.fun:.4f} 1/eV")
print(f"Worst sampled deviation of J: {100*worst:.2f} percent")
print("Rates relative to control (constant matrix element: J, FD)")
print("FD = Fermi-Dirac; Kane = overlaps (no remote bands) and Coulomb factor")
print("splitting/eV    J       FD      Kane    FD+Kane")
for delta, r in zip(scan, relative_rows):
    print(f"{delta:8.2f}   {r[0]:8.4f} {r[1]:8.4f} {r[2]:8.4f} {r[3]:8.4f}")
print(f"Largest standard error per sampled rate: "
      f"{100*largest_error:.1f} percent")
print(f"Electron and hole density: {density:.1e} cm^-3")
print(f"Electron Fermi level above band edge, parabolic: {eta_c*kT:.3f} eV")
print(f"Hole Fermi level, into band positive: {eta_h*kT:.3f} eV")
print(f"Squared overlap, power of ks: {overlap_power:.3f}")
print(f"Hot device: {hot_temperature:.0f} K; "
      f"example/control J: {hot_ratio:.4f}")
print(f"Alloy spread of D: {spread:.3f} eV; "
      f"example/control J: {spread_ratio:.4f}")
print(f"No momentum rule, example/control rate: {free_ratio:.4f}")
print(f"Control threshold, two-band form (real shift is downward): {thresholds[2]:.4f} eV")
print(f"Electron-exciting threshold, parabolic: {thresholds[3]:.4f} eV")
print(f"Electron-exciting threshold, two-band form: {thresholds[4]:.4f} eV")
print("OK")
```

Running it gives:

```
Gap: 0.70 eV; splitting: 0.90 eV
Control splitting, same gap: 0.35 eV
Masses mc, mh, ms: 0.06, 0.50, 0.15 m0
Temperature: 300 K; kT: 0.02585 eV
D = splitting - gap: 0.20 eV; D/kT: 7.74
Total initial mass M: 1.06 m0; a = M/ms-1: 6.067
Allowed event, energy of each hole: 0.100 eV
Allowed event, hole wave vector: 0.1146 1/angstrom
Threshold, example: 0.2000 eV
Threshold, control: 0.0577 eV
Boltzmann factor exp(-D/kT): 4.367e-04
J, example: 0.0371 1/eV
J, splitting = gap: 2.8455 1/eV
J, control: 0.7956 1/eV
J example / J at splitting = gap: 0.0130
J example / J control: 0.0466; inverse: 21.4
Splitting at largest J: 0.680 eV
Largest J: 2.9092 1/eV
Worst sampled deviation of J: 1.24 percent
Rates relative to control (constant matrix element: J, FD)
FD = Fermi-Dirac; Kane = overlaps (no remote bands) and Coulomb factor
splitting/eV    J       FD      Kane    FD+Kane
    0.35     1.0000   1.0000   1.0000   1.0000
    0.50     2.0788   1.9212   2.8996   2.8193
    0.60     3.0974   2.7880   3.6008   3.4962
    0.70     3.5764   3.7769   1.9922   3.0474
    0.75     2.1485   2.8662   0.5204   1.1722
    0.80     0.7487   1.6363   0.0989   0.3156
    0.90     0.0466   0.1928   0.0025   0.0108
    1.00     0.0020   0.0104   0.0001   0.0003
Largest standard error per sampled rate: 13.6 percent
Electron and hole density: 2.0e+18 cm^-3
Electron Fermi level above band edge, parabolic: 0.090 eV
Hole Fermi level, into band positive: -0.036 eV
Squared overlap, power of ks: 4.000
Hot device: 360 K; example/control J: 0.0930
Alloy spread of D: 0.030 eV; example/control J: 0.0673
No momentum rule, example/control rate: 0.0204
Control threshold, two-band form (real shift is downward): 0.0878 eV
Electron-exciting threshold, parabolic: 0.0750 eV
Electron-exciting threshold, two-band form: 0.1986 eV
OK
```
